# Why the barrier mass enters the binding threshold of a spherical dot: test program

```python
"""Threshold for binding in a spherical dot with a position-dependent mass.

Result under test: the first bound state appears at R_c = X_c/k0, where
X_c in (0, pi) solves X cot X = 1 - beta.
  beta = m_w/m_b   mass in the well over mass in the barrier
  k0 = sqrt(2 m_w V0)/hbar, V0 = well depth, R = dot radius
  kappa = decay constant of the bound state in the barrier
The envelope psi minimises the energy form
  integral of hbar^2 |grad psi|^2/(2 m) + V |psi|^2.
Finite elements use that form directly and impose no flux matching.
Scaled units in the finite elements: R = 1, hbar^2/(2 m_w) = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

GX, GW = np.polynomial.legendre.leggauss(4)


def critical_phase(beta):
    """Root X_c of the derived threshold condition."""
    return brentq(lambda x: x / np.tan(x) - 1 + beta, 1e-6, np.pi - 1e-9,
                  xtol=1e-13)


def decay_phase(x0, beta):
    """kappa*R of the lowest s level from the derived level equation."""
    def mismatch(y):
        x = np.sqrt(x0**2 - beta * y**2)
        return x / np.tan(x) - 1 + beta * (1 + y)
    return brentq(mismatch, 0.0, x0 / np.sqrt(beta) * (1 - 1e-10),
                  xtol=1e-13)


def forms(nodes, inv_mass, depth, power=2, l=0):
    """Kinetic, well and overlap matrices of linear elements.

    power=2: radial function psi with volume weight r^2.
    power=0: function u = r psi with unit weight and u(0) = 0.
    The function vanishes at the last node.
    """
    h = np.diff(nodes)
    right = (GX + 1) / 2
    left = 1 - right
    r = nodes[:-1, None] + h[:, None] * right
    w = h[:, None] * GW / 2
    a = inv_mass(r)
    g = depth(r)
    slope = np.sum(w * a * r**power, axis=1) / h**2
    n = len(nodes)
    kin, well, over = (np.zeros((n, n)) for _ in range(3))
    i = np.arange(n - 1)
    shapes = ((0, left, -1), (1, right, 1))
    for p, fp, sp in shapes:
        for q, fq, sq in shapes:
            ff = w * fp * fq
            kin[i + p, i + q] += sp * sq * slope
            if l > 0:
                kin[i + p, i + q] += l * (l + 1) * np.sum(ff * a, axis=1)
            well[i + p, i + q] += np.sum(ff * g * r**power, axis=1)
            over[i + p, i + q] += np.sum(ff * r**power, axis=1)
    keep = slice(1 if power == 0 else 0, n - 1)
    return kin[keep, keep], well[keep, keep], over[keep, keep]


N_IN, N_OUT = 200, 300


def sharp_forms(beta, box, power=2, l=0):
    nodes = np.concatenate([np.linspace(0, 1, N_IN + 1),
                            np.geomspace(1, box, N_OUT + 1)[1:]])
    return forms(nodes, lambda r: np.where(r < 1, 1.0, beta),
                 lambda r: np.where(r < 1, 1.0, 0.0), power, l)


def threshold_phase(kin, well):
    """k0*R at which the lowest energy reaches zero."""
    n = len(kin)
    top = eigh(well, kin, eigvals_only=True, subset_by_index=[n - 1, n - 1])
    return 1 / np.sqrt(top[0])


def lowest_level(x0, beta):
    kin, well, over = sharp_forms(beta, 200.0)
    return eigh(kin - x0**2 * well, over, eigvals_only=True,
                subset_by_index=[0, 0])[0]


# ---- threshold over a range of mass ratios, and the cause of the shift
print("beta | X_c formula | X_c elements | u, no delta | X_c/sqrt(beta)")
for b in (0.01, 0.1, 0.25, 0.5, 1.0, 2.0, 4.0):
    xc = critical_phase(b)
    kin, well, _ = sharp_forms(b, 1e4)
    x_fe = threshold_phase(kin, well)
    kin_u, well_u, _ = sharp_forms(b, 1e4, power=0)
    x_plain = threshold_phase(kin_u, well_u)
    kin_u[N_IN - 1, N_IN - 1] += b - 1      # interface term acting on u
    x_delta = threshold_phase(kin_u, well_u)
    # tolerance: element error of the 1/r tail and the finite box
    assert abs(x_fe / xc - 1) < 5e-4
    assert abs(x_delta / xc - 1) < 5e-4
    assert abs(x_plain / (np.pi / 2) - 1) < 5e-4
    assert xc < np.sqrt(3 * b)              # variational upper bound
    print(f"{b:5.2f} | {xc:.4f} | {x_fe:.4f} | {x_plain:.4f} | "
          f"{xc / np.sqrt(b):.4f}")
print(f"limits of X_c/sqrt(beta): sqrt(3) = {np.sqrt(3):.4f} at beta -> 0")
assert abs(critical_phase(1e-4) / np.sqrt(3e-4) - 1) < 1e-3
assert abs(critical_phase(1e4) / np.pi - 1) < 1e-3

# ---- worked example: rough values for a GaAs dot in AlGaAs
MW, MB, V0 = 0.067, 0.092, 0.25             # m0, m0, eV
H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def critical_radius(mw, mb, v0):
    return critical_phase(mw / mb) / np.sqrt(mw * v0 / H2)


beta = MW / MB
k0 = np.sqrt(MW * V0 / H2)
xc = critical_phase(beta)
rc = critical_radius(MW, MB, V0)
print(f"input: m_w = {MW} m0, m_b = {MB} m0, V0 = {V0} eV")
print(f"hbar^2/(2 m0) = {H2:.5f} eV nm^2")
print(f"beta = {beta:.4f}, 1 - beta = {1 - beta:.4f}")
print(f"k0 = {k0:.4f} 1/nm, X_c = {xc:.4f}")
print(f"critical radius R_c = {rc:.3f} nm = {rc * 1e-9:.3e} m")
r_wrong = np.pi / 2 / k0
print(f"radius from continuous u'/m (mistaken) = {r_wrong:.3f} nm, "
      f"too large by {100 * (r_wrong / rc - 1):.1f} %")
r_bound = np.sqrt(3 * H2 / (MB * V0))
print(f"variational upper bound on R_c = {r_bound:.3f} nm")
print(f"interface delta strength at R_c = "
      f"{H2 / rc * (1 / MB - 1 / MW):.4f} eV nm")

# ---- energy balance of the threshold function psi = sin(X r)/r
inside = quad(lambda r: (xc * r * np.cos(xc * r) - np.sin(xc * r))**2 / r**2,
              1e-9, 1)[0]
tail = beta * quad(lambda r: np.sin(xc)**2 / r**2, 1, np.inf)[0]
gain = xc**2 * quad(lambda r: np.sin(xc * r)**2, 0, 1)[0]
assert abs((inside + tail) / gain - 1) < 1e-7
print(f"share of kinetic cost at threshold: tail {100 * tail / gain:.1f} %, "
      f"inside {100 * inside / gain:.1f} %")

# ---- sensitivity to each mass, and growth of kappa above threshold
s = (xc**2 - beta * (1 - beta)) / beta
d = 1e-4
exp_b = np.log(critical_radius(MW, MB * (1 + d), V0)
               / critical_radius(MW, MB * (1 - d), V0)) / (2 * d)
exp_w = np.log(critical_radius(MW * (1 + d), MB, V0)
               / critical_radius(MW * (1 - d), MB, V0)) / (2 * d)
assert abs(exp_b + 1 / s) < 1e-5
assert abs(exp_w + 0.5 - 1 / s) < 1e-5
print(f"slope s = {s:.4f}; d ln R_c/d ln m_b = {exp_b:.3f}, "
      f"d ln R_c/d ln m_w = {exp_w:.3f}")
assert abs(decay_phase(xc * 1.001, beta) / (s * 0.001) - 1) < 0.01

# ---- levels on both sides of the threshold
assert lowest_level(0.98 * xc, beta) > 0
assert lowest_level(1.02 * xc, beta) < 0


def binding(radius):
    """Binding energy in eV from the derived level equation."""
    return H2 / MB * (decay_phase(k0 * radius, beta) / radius)**2


for radius in (2.2, 2.5, 3.0, 4.0):
    e_b = binding(radius)
    line = f"R = {radius} nm: binding = {1e3 * e_b:.2f} meV"
    line += f", 1/kappa = {np.sqrt(H2 / (MB * e_b)):.2f} nm"
    if radius >= 3:
        e_fe = -lowest_level(k0 * radius, beta) * H2 / (MW * radius**2)
        assert abs(e_fe / e_b - 1) < 5e-3   # element error of the tail
        line += f" (elements: {1e3 * e_fe:.2f} meV)"
    print(line)
kt = const.k * 300 / const.e
r_kt = brentq(lambda r: binding(r) - kt, 1.001 * rc, 4.0)
print(f"k_B T at 300 K = {1e3 * kt:.2f} meV; binding equals it at "
      f"R = {r_kt:.3f} nm")

# ---- the p level binds later
kin, well, _ = sharp_forms(1.0, 1e4, l=1)
assert abs(threshold_phase(kin, well) / np.pi - 1) < 1e-3
kin, well, _ = sharp_forms(beta, 1e4, l=1)
r_p = threshold_phase(kin, well) / k0
assert r_p > rc
print(f"critical radius of the first p level = {r_p:.2f} nm")

# ---- sizes of neglected effects
print("neglected effects, change of R_c:")
GAP = 1.5                                   # eV, rough gap of the well
mw_top = MW * (1 + V0 / GAP)
r_np = critical_radius(mw_top, MB, V0)
print(f"nonparabolic well, gap {GAP} eV: m_w -> {mw_top:.4f} m0, "
      f"R_c = {r_np:.3f} nm ({100 * (r_np / rc - 1):+.1f} %)")


def graded_phase(ramp):
    """Threshold phase when mass and potential ramp linearly around r = 1."""
    lo, hi = 1 - ramp / 2, 1 + ramp / 2
    nodes = np.concatenate([np.linspace(0, lo, 181),
                            np.linspace(lo, hi, 41)[1:],
                            np.geomspace(hi, 1e4, N_OUT + 1)[1:]])

    def depth(r):
        return np.clip((hi - r) / ramp, 0, 1)

    def inv_mass(r):
        g = depth(r)
        return 1 / (g + (1 - g) / beta)
    kin, well, _ = forms(nodes, inv_mass, depth)
    return threshold_phase(kin, well)


assert abs(graded_phase(0.01) / xc - 1) < 1e-3
WIDTH = 0.5                                 # nm
r_gr = rc
for _ in range(6):
    r_gr = graded_phase(WIDTH / r_gr) / k0
print(f"interface graded over {WIDTH} nm: R_c = {r_gr:.3f} nm "
      f"({100 * (r_gr / rc - 1):+.1f} %)")

EPS_W, EPS_B = 12.9, 12.0                   # rough static permittivities
pol = const.e / (8 * np.pi * const.epsilon_0 * rc * 1e-9) \
    * (1 / EPS_B - 1 / EPS_W)
r_pol = critical_radius(MW, MB, V0 - pol)
print(f"dielectric self-energy (eps {EPS_W} in {EPS_B}): {1e3 * pol:.1f} meV,"
      f" R_c {100 * (r_pol / rc - 1):+.1f} %")
for ratio in (0.5, 0.25):
    a, c = ratio**(-1 / 3), ratio**(2 / 3)  # equal volume, unit mean radius
    cap = np.sqrt(a**2 - c**2) / np.arccos(ratio)
    # substitution theta = t^2 - c^2 makes the integrand smooth
    inv_cap = quad(lambda t: 1 / (a**2 - c**2 + t**2), c, np.inf)[0]
    assert abs(cap * inv_cap - 1) < 1e-7
    print(f"flattened dot, height/width {ratio}: bound on equal-volume "
          f"radius {100 * (np.sqrt(cap) - 1):+.1f} %")
r_off = critical_radius(MW, MB, 0.9 * V0)
print(f"V0 lower by 10 %: R_c {100 * (r_off / rc - 1):+.1f} %")

print("done: every assertion held")
```

Output:

```
beta | X_c formula | X_c elements | u, no delta | X_c/sqrt(beta)
 0.01 | 0.1730 | 0.1731 | 1.5708 | 1.7303
 0.10 | 0.5423 | 0.5424 | 1.5708 | 1.7148
 0.25 | 0.8447 | 0.8449 | 1.5708 | 1.6895
 0.50 | 1.1656 | 1.1658 | 1.5708 | 1.6484
 1.00 | 1.5708 | 1.5711 | 1.5709 | 1.5708
 2.00 | 2.0288 | 2.0290 | 1.5709 | 1.4345
 4.00 | 2.4556 | 2.4559 | 1.5711 | 1.2278
limits of X_c/sqrt(beta): sqrt(3) = 1.7321 at beta -> 0
input: m_w = 0.067 m0, m_b = 0.092 m0, V0 = 0.25 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
beta = 0.7283, 1 - beta = 0.2717
k0 = 0.6630 1/nm, X_c = 1.3758
critical radius R_c = 2.075 nm = 2.075e-09 m
radius from continuous u'/m (mistaken) = 2.369 nm, too large by 14.2 %
variational upper bound on R_c = 2.229 nm
interface delta strength at R_c = -0.0745 eV nm
share of kinetic cost at threshold: tail 85.9 %, inside 14.1 %
slope s = 2.3273; d ln R_c/d ln m_b = -0.430, d ln R_c/d ln m_w = -0.070
R = 2.2 nm: binding = 1.65 meV, 1/kappa = 15.86 nm
R = 2.5 nm: binding = 14.06 meV, 1/kappa = 5.43 nm
R = 3.0 nm: binding = 43.52 meV, 1/kappa = 3.08 nm (elements: 43.51 meV)
R = 4.0 nm: binding = 97.21 meV, 1/kappa = 2.06 nm (elements: 97.20 meV)
k_B T at 300 K = 25.85 meV; binding equals it at R = 2.708 nm
critical radius of the first p level = 4.45 nm
neglected effects, change of R_c:
nonparabolic well, gap 1.5 eV: m_w -> 0.0782 m0, R_c = 2.051 nm (-1.2 %)
interface graded over 0.5 nm: R_c = 2.074 nm (-0.1 %)
dielectric self-energy (eps 12.9 in 12.0): 2.0 meV, R_c +0.4 %
flattened dot, height/width 0.5: bound on equal-volume radius +2.1 %
flattened dot, height/width 0.25: bound on equal-volume radius +8.0 %
V0 lower by 10 %: R_c +5.4 %
done: every assertion held
```
